# When the commensurate twisted bilayer graphene cell shrinks by three: verification in Python

```python
"""Primitive cell of commensurate twisted bilayer graphene.

Result under test: for positive coprime m, n and N = m^2 + m n + n^2, the
bilayer with cos q = (m^2 + 4 m n + n^2) / (2 N) has 4 N atoms in its primitive
cell, except that it has 4 N / 3 atoms exactly when 3 divides m - n.
Plane vectors are complex numbers in units of the lattice constant a;
OMEGA = exp(i pi/3), and layer 1 has lattice points x + y OMEGA.
Layer 2 is layer 1 turned by the twist q and shifted arbitrarily.
"""
from math import gcd, ceil, sqrt, pi
import numpy as np
from scipy.constants import degree
from scipy.optimize import minimize_scalar

OMEGA = np.exp(1j * pi / 3)


def norm(m, n):
    return m * m + m * n + n * n


def twist(m, n):
    return np.arccos(min(1.0, (m*m + 4*m*n + n*n) / (2 * norm(m, n))))


def predicted_index(m, n):
    return norm(m, n) // (3 if (m - n) % 3 == 0 else 1)


def lattice_coordinates(points):
    y = points.imag / (sqrt(3) / 2)
    return points.real - y / 2, y


def searched_index(m, n):
    """Graphene cells per layer in the primitive coincidence cell, by search."""
    size = norm(m, n)
    reach = ceil(2 * sqrt(size / 3)) + 1
    x, y = np.meshgrid(np.arange(-reach, reach + 1),
                       np.arange(-reach, reach + 1))
    x, y = x.ravel(), y.ravel()
    length2 = x*x + x*y + y*y
    keep = (length2 > 0) & (length2 <= size)
    x, y, length2 = x[keep], y[keep], length2[keep]
    u, v = lattice_coordinates((x + y * OMEGA) * np.exp(-1j * twist(m, n)))
    common = (abs(u - np.round(u)) < 1e-8) & (abs(v - np.round(v)) < 1e-8)
    x, y, length2 = x[common], y[common], length2[common]
    order = np.argsort(length2, kind="stable")
    x, y = x[order], y[order]
    areas = abs(x[0] * y - y[0] * x)
    # two shortest independent vectors of a plane lattice form a basis
    return int(areas[areas > 0][0])


def folded_atoms(m, n, cell_vector):
    """Distinct atoms after folding both layers into a hexagonal trial cell."""
    x, y = np.meshgrid(np.arange(-14, 15), np.arange(-14, 15))
    lattice = (x + y * OMEGA).ravel()
    layer = np.concatenate([lattice, lattice + (1 + OMEGA) / 3])
    turned = layer * np.exp(1j * twist(m, n)) + 0.2718 + 0.1414j
    total = 0
    for atoms in (layer + 0.01234567 + 0.0345678j, turned):
        u, v = lattice_coordinates(atoms / cell_vector)
        keys = np.column_stack([np.round((u % 1) * 1e6) % 1e6,
                                np.round((v % 1) * 1e6) % 1e6])
        total += len(np.unique(keys.astype(int), axis=0))
    return total


# Search against the rule, with the arithmetic and partner-angle claims.
tested = reducible = 0
for n in range(1, 16):
    for m in range(1, n + 1):
        if gcd(m, n) != 1:
            continue
        tested += 1
        size = norm(m, n)
        z = m + n * OMEGA
        assert abs(np.angle(z / (n + m * OMEGA)) - twist(m, n)) < 1e-7
        assert searched_index(m, n) == predicted_index(m, n)
        divisible = (m - n) % 3 == 0
        assert gcd(2 * m + n, size) == (3 if divisible else 1)
        assert size % 9 != 0
        if divisible:
            reducible += 1
            p, r = (2 * m + n) // 3, (n - m) // 3
            assert abs(z / (1 + OMEGA) - (p + r * OMEGA)) < 1e-12
            assert gcd(p, r) == 1 and (p - r) % 3 != 0
            assert abs(twist(p, r) + twist(m, n) - pi / 3) < 1e-7
            assert searched_index(p, r) == searched_index(m, n)

# A common factor must spoil the count.
assert searched_index(2, 4) == searched_index(1, 2) != norm(2, 4)

# Explicit atoms, including cells for which a threefold reduction must fail.
for m, n in [(1, 2), (2, 3), (1, 4), (2, 5)]:
    z = m + n * OMEGA
    assert folded_atoms(m, n, z) == 4 * norm(m, n)
    third = folded_atoms(m, n, z / (1 + OMEGA))
    if (m - n) % 3 == 0:
        assert 3 * third == 4 * norm(m, n)
    else:
        assert 3 * third > 4 * norm(m, n)

print(f"coprime pairs searched, 1 <= m <= n <= 15: {tested}")
print(f"reducible pairs among them: {reducible}")
print(f"pair (2,4), common factor 2: N = {norm(2, 4)}, "
      f"searched index = {searched_index(2, 4)}")
for m, n in [(1, 2), (1, 4), (2, 5)]:
    print(f"pair ({m},{n}): twist = {twist(m, n)/degree:.4f} deg, "
          f"usual = {4*norm(m, n)} atoms, "
          f"primitive = {4*searched_index(m, n)} atoms")

# Worked example near the magic angle.
a_nm = 0.246
print(f"rough graphene lattice constant: {a_nm:.3f} nm")
for m, n in [(31, 32), (94, 97)]:
    size, angle, index = norm(m, n), twist(m, n), searched_index(m, n)
    assert gcd(m, n) == 1 and index == predicted_index(m, n)
    G = 4 * pi / (sqrt(3) * a_nm)
    moire_nm = 4 * pi / (sqrt(3) * abs(G - G * np.exp(1j * angle)))
    assert abs(moire_nm / (a_nm * sqrt(size) / abs(m - n)) - 1) < 1e-9
    moire_cells = index * a_nm**2 / moire_nm**2
    expected = (m - n)**2 / (3 if (m - n) % 3 == 0 else 1)
    assert abs(moire_cells - expected) < 1e-7
    name = f"({m},{n})"
    print(f"{name} N: {size}")
    print(f"{name} twist: {angle/degree:.4f} deg")
    print(f"{name} usual cell: {4*size} atoms, "
          f"side {a_nm*sqrt(size):.3f} nm")
    print(f"{name} primitive cell: {4*index} atoms, "
          f"side {a_nm*sqrt(index):.3f} nm")
    print(f"{name} moire period: {moire_nm:.3f} nm")
    print(f"{name} moire cells per primitive cell: {moire_cells:.3f}")
    print(f"{name} dense complex matrix, usual cell: "
          f"{16*(4*size)**2/1e9:.2f} GB")
    print(f"{name} dense complex matrix, primitive cell: "
          f"{16*(4*index)**2/1e9:.2f} GB")

m, n = 94, 97
p, r = (2 * m + n) // 3, (n - m) // 3
print(f"partner of (94,97): ({p},{r}), twist {twist(p, r)/degree:.4f} deg")

# Neglected effects: layer drift across one primitive cell.
side_nm = a_nm * sqrt(searched_index(m, n))
heterostrain, twist_error = 1e-3, 0.05 * degree
strain_drift = abs((1 + heterostrain) * side_nm - side_nm)
twist_drift = abs(side_nm * np.exp(1j * twist_error) - side_nm)
print(f"rough heterostrain: {100*heterostrain:.2f} percent")
print(f"drift from heterostrain: {strain_drift:.4f} nm")
print(f"rough twist disorder: {twist_error/degree:.3f} deg")
print(f"drift from twist disorder: {twist_drift:.4f} nm")

# In-plane relaxation: relative displacement is a sum of three shear waves.
stacking_eV, shear_eV = 0.004, 47.0   # rough values per graphene cell
G = 4 * pi / (sqrt(3) * a_nm)
directions = np.array([[np.cos(t), np.sin(t)]
                       for t in (0, 2*pi/3, 4*pi/3)])
phase1, phase2 = np.meshgrid(np.arange(60) * 2*pi/60,
                             np.arange(60) * 2*pi/60)
phases = np.array([phase1, phase2, -phase1 - phase2])


def displacement(amplitude):
    return amplitude * np.einsum("ja,jxy->axy", directions, np.sin(phases))


def relaxation_energy(amplitude, angle):
    """Mean stacking plus shear energy of both layers, eV per graphene cell."""
    u = displacement(amplitude)
    shifted = phases + G * np.einsum("ja,axy->jxy", directions, u)
    stacking = stacking_eV * np.cos(shifted).sum(axis=0)
    waves = angle * G * np.column_stack([directions[:, 1], -directions[:, 0]])
    gradient = amplitude * np.einsum("ja,jb,jxy->abxy", directions, waves,
                                     np.cos(phases))
    strain = (gradient + gradient.transpose(1, 0, 2, 3)) / 2
    # each layer takes half of the relative displacement, with opposite sign
    elastic = 2 * shear_eV * ((strain / 2)**2).sum(axis=(0, 1))
    return float((stacking + elastic).mean())


def relaxed_amplitude(angle):
    return minimize_scalar(relaxation_energy, bounds=(-0.05, 0.05),
                           args=(angle,), method="bounded",
                           options={"xatol": 1e-10}).x


def linear_amplitude(angle):
    return 2 * stacking_eV * G / (shear_eV * (angle * G)**2)


# the linear formula omits terms of relative order G times the amplitude
assert abs(relaxed_amplitude(10*degree)/linear_amplitude(10*degree) - 1) < 0.02
angle = twist(m, n)
amplitude = relaxed_amplitude(angle)
largest = np.sqrt((displacement(amplitude)**2).sum(axis=0)).max()
assert relaxation_energy(amplitude, angle) < relaxation_energy(0.0, angle)
print(f"rough stacking coefficient: {1000*stacking_eV:.1f} meV per cell")
print(f"rough shear modulus: {shear_eV:.1f} eV per cell")
print(f"relaxation amplitude, linear formula: "
      f"{linear_amplitude(angle):.4f} nm")
print(f"relaxation amplitude, minimised energy: {amplitude:.4f} nm")
print(f"largest relative displacement of layers: {largest:.4f} nm")
print(f"largest displacement in each layer: {largest/2:.4f} nm")

print("all assertions hold")
```

Output:

```
coprime pairs searched, 1 <= m <= n <= 15: 72
reducible pairs among them: 17
pair (2,4), common factor 2: N = 28, searched index = 7
pair (1,2): twist = 21.7868 deg, usual = 28 atoms, primitive = 28 atoms
pair (1,4): twist = 38.2132 deg, usual = 84 atoms, primitive = 28 atoms
pair (2,5): twist = 27.7958 deg, usual = 156 atoms, primitive = 52 atoms
rough graphene lattice constant: 0.246 nm
(31,32) N: 2977
(31,32) twist: 1.0501 deg
(31,32) usual cell: 11908 atoms, side 13.422 nm
(31,32) primitive cell: 11908 atoms, side 13.422 nm
(31,32) moire period: 13.422 nm
(31,32) moire cells per primitive cell: 1.000
(31,32) dense complex matrix, usual cell: 2.27 GB
(31,32) dense complex matrix, primitive cell: 2.27 GB
(94,97) N: 27363
(94,97) twist: 1.0391 deg
(94,97) usual cell: 109452 atoms, side 40.693 nm
(94,97) primitive cell: 36484 atoms, side 23.494 nm
(94,97) moire period: 13.564 nm
(94,97) moire cells per primitive cell: 3.000
(94,97) dense complex matrix, usual cell: 191.68 GB
(94,97) dense complex matrix, primitive cell: 21.30 GB
partner of (94,97): (95,1), twist 58.9609 deg
rough heterostrain: 0.10 percent
drift from heterostrain: 0.0235 nm
rough twist disorder: 0.050 deg
drift from twist disorder: 0.0205 nm
rough stacking coefficient: 4.0 meV per cell
rough shear modulus: 47.0 eV per cell
relaxation amplitude, linear formula: 0.0175 nm
relaxation amplitude, minimised energy: 0.0138 nm
largest relative displacement of layers: 0.0242 nm
largest displacement in each layer: 0.0121 nm
all assertions hold
```
